\section*{Chemical Diffusion of Doubly Charged Oxygen Vacancies with Fast Electrons}

\section*{The problem}

An oxide film contains oxygen vacancies of charge $+2e$ and free electrons of charge $-e$. Their number densities are $c(x,t)$ and $n(x,t)$, and $x$ runs along the film normal. The vacancy diffusivity $D_v$ describes the random motion of the vacancies themselves at uniform density and zero field; this is the meaning of vacancy self-diffusion here. The electron diffusivity is $D_n$. The task is to find how fast a non-uniform vacancy density levels out, and when the answer can be trusted.

Both species are first taken as dilute and ideal, and the electrons as nondegenerate and untrapped. There are no holes, no fixed charges, and no sources or sinks of vacancies inside the film. A prime denotes $\partial/\partial x$, $J$ is a number flux, and $E=-\phi'$ is the electric field.

\section*{(a) The two fluxes}

\textit{Write the flux of each species in terms of its density gradient and the field.}

\textbf{Solution.} The electrochemical potentials are, up to constants,
\begin{equation}
\eta_v=kT\ln c+2e\phi,\qquad \eta_n=kT\ln n-e\phi .
\end{equation}
Near equilibrium each flux is proportional to the density and to the force $-\eta'$. The coefficient must reproduce $J=-Dc'$ at zero field, where $\eta'=kT\,c'/c$, so it is $D/kT$. This is the Einstein relation. Hence
\begin{align}
J_v&=-\frac{D_vc}{kT}\eta_v'=-D_vc'+2D_vcu, \label{jv}\\
J_n&=-\frac{D_nn}{kT}\eta_n'=-D_nn'-D_nnu,\qquad u\equiv\frac{eE}{kT}. \label{jn}
\end{align}
The factor 2 in \eqref{jv} is the vacancy charge number; the minus sign before the last term of \eqref{jn} is the sign of the electron charge.

\section*{(b) The internal field}

\textit{Assume local neutrality, $n=2c$, in a film sealed against both species. Find the field.}

\textbf{Solution.} The continuity equations are $\partial c/\partial t=-J_v'$ and $\partial n/\partial t=-J_n'$. Twice the first minus the second gives
\begin{equation}
\frac{\partial(2c-n)}{\partial t}=-(2J_v-J_n)'=0 .
\end{equation}
The current density $e(2J_v-J_n)$ is therefore uniform. It vanishes at the sealed surfaces, so $2J_v=J_n$ everywhere. Inserting the fluxes with $n=2c$,
\begin{equation}
-2D_vc'+4D_vcu=-2D_nc'-2D_ncu .
\end{equation}
Collecting the field terms on the left gives $2cu(D_n+2D_v)=-2(D_n-D_v)c'$, or
\begin{equation}
u=-\frac{D_n-D_v}{D_n+2D_v}\,\frac{c'}{c}. \label{field}
\end{equation}
For $D_n>D_v$ the field points towards lower density. The electrons tend to run ahead; the resulting field holds them back and pulls the vacancies forward. For $D_n\gg D_v$,
\begin{equation}
E\to-\frac{kT}{e}\frac{n'}{n}, \label{eqfield}
\end{equation}
which is the condition $\eta_n'=0$: fast electrons stay in equilibrium with the slowly changing vacancy distribution.

\section*{(c) The chemical diffusivity}

\textit{Eliminate the field from the vacancy flux. Examine the limits of the result and the effect of a uniform current.}

\textbf{Solution.} Substituting \eqref{field} into \eqref{jv},
\begin{align}
J_v&=-D_vc'\left[1+\frac{2(D_n-D_v)}{D_n+2D_v}\right]\nonumber\\
&=-D_vc'\,\frac{D_n+2D_v+2D_n-2D_v}{D_n+2D_v}.
\end{align}
The terms in $D_v$ cancel in the numerator, so $J_v=-D_{\rm chem}c'$ with
\begin{equation}
D_{\rm chem}=\frac{3D_vD_n}{D_n+2D_v}
\;\longrightarrow\;3D_v\quad(D_n\gg 2D_v). \label{main}
\end{equation}
Of the three parts, one is ordinary diffusion and two are drift in the internal field. Since $D_{\rm chem}$ does not depend on $c$, the equation $\partial c/\partial t=D_{\rm chem}c''$ is linear even for large density variations.

If $D_n=D_v$, no field arises and $D_{\rm chem}=D_v$. If $D_n\ll D_v$, then $D_{\rm chem}\to\tfrac32D_n$: the electrons now set the pace. The factor three thus belongs to fast electrons.

Suppose next that a uniform number current $j=2J_v-J_n$ flows. The balance becomes $2cu(D_n+2D_v)=-2(D_n-D_v)c'+j$, which adds $j/[2c(D_n+2D_v)]$ to $u$. The drift term $2D_vcu$ then gives
\begin{equation}
J_v=-D_{\rm chem}c'+\frac{D_v}{D_n+2D_v}\,j .
\end{equation}
The added flux is uniform and drops out of $\partial c/\partial t=-J_v'$. The diffusion equation in the interior survives, but the condition at a surface that blocks vacancies changes, because there the whole $J_v$ must vanish.

The results for a sealed film were tested by integrating the nonlinear transport equations with Poisson's equation, without imposing neutrality. The initial density was a half-period cosine of 50\% amplitude, and the electron screening length defined in part (e) was 1\% of the film thickness. For $D_n/D_v=1000$ the decay gave $D_{\rm chem}/D_v=2.991$, against 2.994 from \eqref{main}, and a drift-to-diffusion ratio of 1.992, against 1.994 from \eqref{field}. For $D_n/D_v=2$ it gave 1.499, against 1.500. The mesh of 50 cells leaves an error of about 0.001 in the value 2.991.

\section*{(d) The same factor from the free energy}

\textit{For fast electrons, relate the chemical diffusivity to the free energy of the neutral mixture. Distinguish it from the oxygen tracer diffusivity.}

\textbf{Solution.} Since $\eta_n'=0$, adding $2\eta_n'$ to $\eta_v'$ changes nothing. The potential cancels in the sum:
\begin{equation}
\eta_v'=(\eta_v+2\eta_n)'=(\mu_v+2\mu_n)',
\end{equation}
where $\mu_v$ and $\mu_n$ are the chemical potentials without the electrostatic terms. Let $f(c)$ be the free energy per volume of the mixture with $n=2c$. Adding one vacancy also adds two electrons, so $df/dc=\mu_v+2\mu_n$, and
\begin{equation}
D_{\rm chem}=D_v\frac{c}{kT}\frac{d^2f}{dc^2}. \label{thermo}
\end{equation}
For ideal species $\mu_v+2\mu_n=kT[\ln c+2\ln(2c)]$ plus a constant. Its derivative is $kT(1+2)/c$, and \eqref{thermo} gives $3D_v$. The three counts the particles in one neutral unit, all of which must be diluted together.

The tracer diffusivity of oxygen is a different quantity. Each vacancy jump moves one oxygen ion, so the mean jump rate per ion is that per vacancy multiplied by about the fraction of oxygen sites that are vacant. The tracer diffusivity is roughly $D_v$ multiplied by this small fraction, apart from correlations between successive jumps. The factor three refers to $D_v$.

\section*{(e) Thin films and fixed charge}

\textit{Neutrality cannot be perfect, because a varying field requires some charge. For fast electrons and a small density ripple $\delta c\propto\cos qx$, find the effective diffusivity. Allow for fixed singly charged acceptors of density $A$.}

\textbf{Solution.} The mean densities now obey $n=2c-A$. Electron equilibrium gives $\delta n/n=e\,\delta\phi/kT$ to first order. Poisson's equation, with permittivity $\varepsilon$, reads
\begin{equation}
\varepsilon q^2\delta\phi=e(2\delta c-\delta n)
=2e\,\delta c-\frac{e^2n}{kT}\delta\phi .
\end{equation}
Solving for the potential,
\begin{equation}
\frac{e\,\delta\phi}{kT}=\frac{2\,\delta c}{n(1+q^2\lambda^2)},\qquad
\lambda^2=\frac{\varepsilon kT}{e^2n}.
\end{equation}
Here $\lambda$ is the screening length of the electrons alone. The linearised vacancy flux is $-D_v(\delta c'+2c\,e\,\delta\phi'/kT)$, so
\begin{equation}
D_{\rm eff}=D_v\left[1+\frac{4c}{n(1+q^2\lambda^2)}\right]. \label{screen}
\end{equation}
Without acceptors $4c/n=2$, and long waves recover $3D_v$. For $q\lambda\gg1$ the electrons stay nearly uniform and the vacancy charge is unscreened, with $\delta\phi\simeq2e\,\delta c/(\varepsilon q^2)$. This potential becomes too weak to matter beside diffusion, and $D_{\rm eff}\to D_v$, once $q^2\lambda^2\gg4c/n$. With many acceptors this is the stricter condition. Acceptors remove electrons, raise $4c/n$ and so raise the factor. The electrons count as fast here if $D_n\gg D_v$ and $D_nn\gg4D_vc$; with many acceptors the second condition is the stricter one. Fixed donors ($A<0$) lower it, towards one when they supply most of the electrons.

In a film of thickness $L$ with blocking, uncharged surfaces, both $\delta c'$ and the field vanish at the surfaces. The slowest ripple is a half-period cosine, $q=\pi/L$. Without acceptors its factor is halfway between one and three when $q\lambda=1$, that is, at $L=\pi\lambda$.

\section*{(f) Trapped electrons}

\textit{Let some vacancies hold one electron with binding energy $E_b$. Both charge states have diffusivity $D_v$ and exchange electrons rapidly with the band. Find the diffusivity of the total vacancy density $C$ for fast free electrons.}

\textbf{Solution.} Let $c_2$ and $c_1$ be the densities of doubly and singly charged vacancies. Then $C=c_1+c_2$ and $n=2c_2+c_1$. With $u=-n'/n$ from \eqref{eqfield}, the total flux is
\begin{align}
J_C&=-D_v\left[c_1'+c_2'+(c_1+2c_2)\frac{n'}{n}\right]\nonumber\\
&=-D_v(C'+n'),
\end{align}
because $c_1+2c_2=n$. Therefore
\begin{equation}
D_{\rm eff}=D_v\left(1+\frac{dn}{dC}\right). \label{trap}
\end{equation}
Electron exchange does not alter $C$, so it adds no source term.

The bound electron has two spin states. Statistical equilibrium gives $c_1/c_2=an$ with $a=2e^{E_b/kT}/N_c$, where $N_c$ is the effective density of states of the band, spin included. Then $C=c_2(1+an)$ and $n=c_2(2+an)$, so $n(1+an)=C(2+an)$. Differentiating with respect to $C$,
\begin{equation}
\frac{dn}{dC}(1+2an)=2+an+aC\frac{dn}{dC},
\end{equation}
and hence
\begin{equation}
\frac{dn}{dC}=\frac{2+an}{1+2an-aC}. \label{dndc}
\end{equation}
For weak trapping, $a\to0$, this is 2 and the factor is three. If nearly every vacancy holds one electron, $n\to C$ and $an\gg1$; then $dn/dC\to1$ and the factor is two. If most vacancies hold both electrons, neutral vacancies enter $C$ but not the charge sum, so \eqref{trap} still holds when they too have diffusivity $D_v$. The free-electron density then hardly follows $C$, and the factor tends to one.

\section*{(g) Degeneracy and Coulomb correlation}

\textit{Find the leading corrections to the factor three from Fermi statistics and from the mutual screening of the charges.}

\textbf{Solution.} For a parabolic band with $\zeta=\mu_n/kT$ measured from the band edge, expand the Fermi function as $e^{\zeta-y}-e^{2(\zeta-y)}+\dots$, where $y$ is the electron energy over $kT$. The density of states varies as $\sqrt y$, so integrating the second term brings a factor $2^{-3/2}$:
\begin{equation}
\frac{n}{N_c}\simeq e^\zeta-\frac{e^{2\zeta}}{2^{3/2}},\qquad
\zeta\simeq\ln\frac{n}{N_c}+\frac{n}{2^{3/2}N_c}.
\end{equation}
In \eqref{thermo} the electron part 2 is multiplied by $d\zeta/d\ln n$, and the factor becomes
\begin{equation}
3+\frac{2n}{2^{3/2}N_c}.
\end{equation}

For the correlation, treat the charges classically and let $z_i$ and $c_i$ be the charge number and density of species $i$. Linear screening surrounds an ion by the potential $z_ie\,e^{-\kappa r}/(4\pi\varepsilon r)$. Subtracting the ion's own Coulomb potential and letting $r\to0$ leaves the potential of the surrounding cloud, $-z_ie\kappa/(4\pi\varepsilon)$. Here
\begin{equation}
\kappa^2=\frac{e^2}{\varepsilon kT}\sum_i z_i^2c_i=\frac{6e^2c}{\varepsilon kT}.
\end{equation}
Now scale all charges by $s$ from 0 to 1. The cloud potential grows as $s^2$, since $\kappa$ is proportional to $s$, and $\int_0^1s^2ds=1/3$. The charging work per volume is
\begin{equation}
\Delta f=-\frac13\sum_i\frac{c_iz_i^2e^2\kappa}{4\pi\varepsilon}
=-\frac{kT\kappa^3}{12\pi}.
\end{equation}
As $\kappa^3\propto c^{3/2}$, its second derivative is $\tfrac34\kappa^3/c^2$. Equation \eqref{thermo} thus changes the factor by $-\kappa^3/(16\pi c)$. With the Bjerrum length $l_B=e^2/(4\pi\varepsilon kT)$ one has $\kappa^2=24\pi l_Bc$, and the factor is
\begin{equation}
3-\tfrac32\,l_B\kappa .
\end{equation}
This is the leading correction for $4l_B\kappa\ll1$, where the 4 is the product of the charge numbers of two vacancies. Treating the electrons classically also requires their thermal wavelength, $h/\sqrt{2\pi mkT}$ for band mass $m$, to be short against $1/\kappa$; for the film in part (h) the two lengths are 1.2 and 2.8 nm at 1000 K. It concerns the driving force; the effect of correlation on the mobility is left out.

\section*{(h) A film during an anneal}

\textit{A capped 100 nm perovskite high-k film is held at 1000 K. It has $c=1.0\times10^{19}\ \mathrm{cm^{-3}}$, relative permittivity 100, electron mobility $0.50\ \mathrm{cm^2/Vs}$ and density-of-states mass $4m_e$. The vacancy diffusivity has prefactor $5.0\times10^{-3}\ \mathrm{cm^2/s}$ and barrier 0.70 eV. The density varies as a half-period cosine of 10\% amplitude. Find the relaxation time and size the neglected effects.}

\textbf{Solution.} The thermal voltage is $kT/e=0.08617$ V, so
\begin{align}
D_v&=5.0\times10^{-3}\,e^{-0.70/0.08617}
=1.48\times10^{-6}\ \mathrm{cm^2/s},\\
D_n&=0.50\times0.08617=4.31\times10^{-2}\ \mathrm{cm^2/s}.
\end{align}
Their ratio is $D_n/D_v=2.9\times10^4$, so the fast-electron limit holds closely. The result is $D_{\rm chem}=4.45\times10^{-6}\ \mathrm{cm^2/s}=4.45\times10^{-10}\ \mathrm{m^2/s}$. The cosine decays with time constant
\begin{equation}
\tau=\frac{L^2}{\pi^2D_{\rm chem}}
=\frac{1.0\times10^{-10}}{9.87\times4.45\times10^{-6}}\ \mathrm{s}
=2.3\ \mu\mathrm{s}.
\end{equation}
Without the internal field it would be 6.8 $\mu$s.

For amplitude $b$ the largest value of $|c'/c|$ is $(\pi/L)\,b/\sqrt{1-b^2}$, reached where $\cos(\pi x/L)=-b$. With $b=0.10$, \eqref{eqfield} gives a peak field of 0.0027 MV/cm, hundreds of times below the order of 1 MV/cm at which thin oxide films break down near room temperature; at 1000 K the margin is smaller. Over half a hop of 0.28 nm the field changes the energy of a vacancy by $9\times10^{-4}\,kT$, so drift linear in the field is justified.

The corrections to the factor three, each taken alone, are as follows.
\begin{itemize}
\item \textit{Screening.} With $\lambda=4.88$ nm, $(\pi\lambda/L)^2=0.0235$ and the factor is $1+2/1.0235=2.95$.
\item \textit{Acceptors.} For $A=1.0\times10^{18}\ \mathrm{cm^{-3}}$, $n=1.9\times10^{19}\ \mathrm{cm^{-3}}$ and the factor is $1+4.0/1.9=3.11$.
\item \textit{Trapping.} For $E_b=0.05$ eV, 5.4\% of the vacancies hold an electron, and \eqref{dndc} gives 2.90.
\item \textit{Degeneracy.} With $n/N_c=0.0164$ the factor is 3.01.
\item \textit{Correlation.} With $l_B=0.167$ nm and $1/\kappa=2.82$ nm it is $3-1.5\times0.167/2.82=2.91$.
\item \textit{Site filling.} A fraction $2.0\times10^{-4}$ of the oxygen sites is vacant, so excluding double occupation alters the vacancy term by a similar fraction.
\end{itemize}
For this film each shift is below 4\% of three. The signs differ, but the shifts need not cancel: trapping, degeneracy and correlation taken together give 2.84.

Thickness matters far more. At the same density, temperature and permittivity, a 5 nm film has $(\pi\lambda/L)^2=9.4$ and a factor of 1.19. Integrating the full equations with 10\% amplitude and $D_n/D_v=10^4$ also gave 1.192 for this film, and 2.953 for the 100 nm film, against 2.954 from \eqref{screen}. The factor falls to two at $L=\pi\lambda=15.3$ nm. The mean distance between vacancies is 4.6 nm, so in the 5 nm film the density profile has meaning only as an average over the film area.

Cooling to 400 K, with the vacancy density, binding energy and mass held fixed, raises the fraction of vacancies holding an electron to 32\% and lowers the trapping factor to 2.49. The vacancy diffusivity drops to $7.6\times10^{-12}\ \mathrm{cm^2/s}$, and the 100 nm film then relaxes in about 0.5 s. This estimate includes trapping only. If the permittivity is still 100, Coulomb correlation is no longer weak at 400 K, so a second digit would not be reliable.

The parameters are rough values for perovskite high-k oxides, not data for one compound. The mobility and mass used here imply an electron mean free path of about 0.1 nm, less than a lattice spacing, so the parabolic band is doubtful, and the trapping and degeneracy shifts are only indicative. If the electrons were instead localised on metal ions, with about $3\times10^{22}$ states per $\mathrm{cm^3}$, the trapping factor at the same binding energy would stay close to three, even at 400 K. The class was chosen because its vacancy electrons can remain near the conduction band. The thickness suits a capacitor or test film; transistor gate dielectrics are only a few nanometres thick, and at the density and permittivity used here such films break the neutrality assumption, which in the 5 nm case moves the factor from 3 to 1.19. Metal gates also carry surface charge, so even that value is specific to uncharged surfaces. Where vacancy levels lie deep in the gap, as in many gate oxides, the free-electron assumption fails as well. Without fixed charge, and if all charge states have the same diffusivity, the factor then moves towards two or one, as in part (f). If most vacancies are neutral and the neutral ones hardly move, the factor relative to the $D_v$ of the charged vacancies falls far below one instead. With acceptors neither limit need hold. Grain boundaries and disorder can change $D_v$ itself, and with it the absolute times. The numerical output below lists the inputs and the main results.

\section*{Computed values}
\begin{verbatim}
TESTS OF THE FORMULA
Simulation, Dn/Dv=1000: D_chem/Dv = 2.991
Formula, Dn/Dv=1000: D_chem/Dv = 2.994
Simulation, drift/diffusion flux = 1.992
Simulation, Dn/Dv=2: D_chem/Dv = 1.499
Formula, Dn/Dv=2: D_chem/Dv = 1.500
INPUTS (rough, perovskite high-k film)
Anneal temperature = 1000 K
Film thickness = 100 nm
Vacancy density = 1.0e+19 cm^-3
Electron density = 2.0e+19 cm^-3
Relative permittivity = 100
Diffusion prefactor = 5.0e-03 cm^2/s
Migration barrier = 0.70 eV
Electron mobility = 0.50 cm^2/Vs
Density-of-states mass = 4.0 m_e
Electron binding energy = 0.05 eV
Acceptor density = 1.0e+18 cm^-3
Oxygen site density = 5.0e+22 cm^-3
Hop length = 0.28 nm
Relative density amplitude = 0.10
RESULTS
Thermal voltage = 0.08617 V
Vacancy diffusivity = 1.483e-06 cm^2/s
Electron diffusivity = 4.309e-02 cm^2/s
Dn/Dv = 2.905e+04
D_chem/Dv = 2.99979
D_chem = 4.449e-06 cm^2/s = 4.449e-10 m^2/s
Relaxation time = 2.278 us
Relaxation time without field = 6.832 us
Peak internal field = 0.00272 MV/cm
Field energy per half hop / kT = 8.84e-04
NEGLECTED EFFECTS: D_eff/Dv, each alone
Electron screening length = 4.88 nm
Finite screening, 100 nm film: 2.954
  same, simulation: 2.953
Finite screening, 5 nm film: 1.192
  same, simulation: 1.192
Thickness where factor is 2 = 15.3 nm
Fixed acceptors: 3.105
Trapping at 1000 K: 2.897
  vacancies holding an electron = 5.4 %
Degeneracy: 3.012
  n / band density of states = 0.0164
Coulomb correlation: 2.911
  Bjerrum length = 0.167 nm
  total screening length = 2.82 nm
Vacancy site fraction = 2.0e-04
USE AT 400 K, trapping included
Trapping at 400 K: 2.491
  vacancies holding an electron = 31.7 %
Vacancy diffusivity = 7.575e-12 cm^2/s
Relaxation time = 0.537 s
\end{verbatim}
